# H₂⁺ with a 1s exponent optimised at every distance: a numerical check

```python
# H2+ with psi = (a + b)/sqrt(2 + 2S), a and b being 1s functions of exponent zeta.
# Result under test: with w = zeta*R, the energy is zeta^2 t(w) + zeta v(w) + 1/R,
# and the best exponent at each R is zeta = -(v + w v')/(2t + w t'), R = w/zeta.
# It tends to 2 at R = 0 and to 1 at infinite R (finally from below), and the
# energy minimum has zeta = 1.24, Re = 2.00 bohr, De = 2.35 eV.
# S: overlap; zeta*j = <a|1/rB|a>; zeta*k = <a|1/rA|b>; atomic units throughout.
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq, minimize, minimize_scalar

HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def integrals(w):
    S = np.exp(-w) * (1 + w + w**2 / 3)
    j = 1 / w - np.exp(-2 * w) * (1 + 1 / w)
    k = np.exp(-w) * (1 + w)
    return S, j, k


def reduced(w):
    """Return t, v and their derivatives with respect to w."""
    S, j, k = integrals(w)
    dS = -np.exp(-w) * w * (1 + w) / 3
    dj = -1 / w**2 + np.exp(-2 * w) * (2 + 2 / w + 1 / w**2)
    dk = -w * np.exp(-w)
    t = (1 - S + 2 * k) / (2 * (1 + S))
    v = -(1 + j + 2 * k) / (1 + S)
    dt = (-dS + 2 * dk) / (2 * (1 + S)) - t * dS / (1 + S)
    dv = -(dj + 2 * dk) / (1 + S) - v * dS / (1 + S)
    return t, v, dt, dv


def energy(zeta, R):
    t, v, _, _ = reduced(zeta * R)
    return zeta**2 * t + zeta * v + 1 / R


def zeta_of_w(w):
    t, v, dt, dv = reduced(w)
    return -(v + w * dv) / (2 * t + w * dt)


def best_zeta(R):
    w = brentq(lambda x: x / zeta_of_w(x) - R, 0.9 * R, 2.01 * R,
               xtol=1e-14, rtol=1e-13)
    return w / R


def best_energy(R):
    return energy(best_zeta(R), R)


# Independent road: quadrature of the wave function in spheroidal coordinates
LAG_X, LAG_W = np.polynomial.laguerre.laggauss(24)
LEG_X, LEG_W = np.polynomial.legendre.leggauss(32)


def quadrature(zeta, R):
    """Return S, <a|1/rB|a>, <a|1/rA|b>, kinetic and total potential energy."""
    w = zeta * R
    xi = 1 + LAG_X[:, None] / w
    eta = LEG_X[None, :]
    rA, rB = R * (xi + eta) / 2, R * (xi - eta) / 2
    radial_weight = (LAG_W * np.exp(LAG_X) / w)[:, None]
    vol = np.pi * R * rA * rB * radial_weight * LEG_W[None, :]
    norm = np.sqrt(zeta**3 / np.pi)
    a, b = norm * np.exp(-zeta * rA), norm * np.exp(-zeta * rB)
    cosine = (rA**2 + rB**2 - R**2) / (2 * rA * rB)
    grad2 = zeta**2 * (a**2 + b**2 + 2 * a * b * cosine)
    density = (a + b)**2
    total = np.sum(vol * density)
    T = 0.5 * np.sum(vol * grad2) / total
    V = -np.sum(vol * density * (1 / rA + 1 / rB)) / total + 1 / R
    return (np.sum(vol * a * b), np.sum(vol * a * a / rB),
            np.sum(vol * a * b / rA), T, V)


def quad_energy(zeta, R):
    parts = quadrature(zeta, R)
    return parts[3] + parts[4]


# Integrals and energy against quadrature
for zeta, R in [(1.7, 0.6), (1.3, 2.0), (0.9, 4.0), (1.0, 7.0)]:
    S, j, k = integrals(zeta * R)
    q = quadrature(zeta, R)
    assert np.allclose([S, zeta * j, zeta * k], q[:3], atol=1e-9)
    assert abs(energy(zeta, R) - q[3] - q[4]) < 1e-9

# Best exponent against direct minimisation of the quadrature energy
for R in [0.3, 1.0, 2.0, 4.0, 6.0]:
    direct = minimize_scalar(lambda z: quad_energy(z, R), bounds=(0.5, 2.5),
                             method="bounded", options={"xatol": 1e-9})
    assert abs(direct.x - best_zeta(R)) < 1e-5
    if R == 6.0:
        assert direct.x < 1
        direct_zeta_6 = direct.x

# Shape of the whole curve: one w per R, one turning point of zeta, one of E
w_grid = np.arange(0.02, 25.0, 0.02)
z_grid = zeta_of_w(w_grid)
R_grid = w_grid / z_grid
E_grid = energy(z_grid, R_grid)
assert np.all(np.diff(R_grid) > 0)
for curve in (z_grid, E_grid):
    slopes = np.sign(np.diff(curve))
    assert slopes[0] < 0 and slopes[-1] > 0
    assert np.count_nonzero(np.diff(slopes)) == 1

# Limiting laws; the neglected terms are of relative order R at small R and,
# up to powers of R, exp(-R) at large R
R_small = 0.001
small_coefficient = (2 - best_zeta(R_small)) / R_small**2
assert abs(small_coefficient / (8 / 3) - 1) < 0.01
R_large = 20.0
large_ratio = ((best_zeta(R_large) - 1)
               / (-np.exp(-R_large) * (R_large**2 - 4 * R_large - 3) / 3))
assert abs(large_ratio - 1) < 1e-3

# Crossing of zeta = 1 and the shallow minimum beyond it
w_cross = brentq(lambda w: zeta_of_w(w) - 1, 3, 6)
dip = minimize_scalar(zeta_of_w, bounds=(4, 12), method="bounded",
                      options={"xatol": 1e-8})
assert dip.fun < 1

# Virial relation on the optimised curve, slope by finite differences
for R in [1.0, 4.0, 8.0]:
    T, V = quadrature(best_zeta(R), R)[3:]
    h = 1e-3
    slope = (best_energy(R + h) - best_energy(R - h)) / (2 * h)
    assert abs(2 * T + V + R * slope) < 2e-5
T8_fixed = quadrature(1.0, 8.0)[3]
T8_best = quadrature(best_zeta(8.0), 8.0)[3]
assert T8_best < T8_fixed < 0.5


# Equilibrium from the one-variable equation 2 t u' = u t', u = v + 1/w
def equilibrium_condition(w):
    t, v, dt, dv = reduced(w)
    return 2 * t * (dv - 1 / w**2) - (v + 1 / w) * dt


w_eq = brentq(equilibrium_condition, 1.5, 4.0, xtol=1e-13)
S_eq, j_eq, k_eq = integrals(w_eq)
t_eq, v_eq, _, _ = reduced(w_eq)
u_eq = v_eq + 1 / w_eq
zeta_eq = -u_eq / (2 * t_eq)
R_eq = w_eq / zeta_eq
E_eq = -u_eq**2 / (4 * t_eq)
D_eq = -0.5 - E_eq

search = minimize(lambda p: quad_energy(p[0], p[1]), [1.1, 2.3],
                  method="Nelder-Mead",
                  options={"xatol": 1e-8, "fatol": 1e-13, "maxiter": 1000})
assert np.allclose(search.x, [zeta_eq, R_eq], atol=1e-4)
assert abs(search.fun - E_eq) < 1e-9
assert abs(zeta_eq - 1.24) < 0.005
assert abs(R_eq - 2.00) < 0.005
assert abs(D_eq * HARTREE_EV - 2.35) < 0.005
T_eq, V_eq = quadrature(zeta_eq, R_eq)[3:]
assert abs(2 * T_eq + V_eq) < 1e-8

# Comparison with the exponent held at 1
fixed = minimize_scalar(lambda R: energy(1.0, R), bounds=(1, 5),
                        method="bounded", options={"xatol": 1e-9})
D_fixed = -0.5 - fixed.fun
T_fix, V_fix = quadrature(1.0, R_eq)[3:]
T_own, V_own = quadrature(1.0, fixed.x)[3:]
assert fixed.x > R_eq and D_fixed < D_eq
assert T_eq > T_fix and V_eq < V_fix and T_eq + V_eq < T_fix + V_fix

print("Optimised exponent and energies (hartree) against R (bohr)")
print("    R      zeta    E(best zeta)   E(zeta=1)")
for R in [0.1, 0.5, 1.0, 1.5, 2.0, 3.0, 4.0, 5.0, 6.0, 8.0, 10.0]:
    print(f"{R:6.1f}  {best_zeta(R):8.5f}  {best_energy(R):11.6f}"
          f"  {energy(1.0, R):11.6f}")
print(f"Electronic energy at R = {R_small} bohr: "
      f"{best_energy(R_small) - 1 / R_small:.5f} hartree")
print(f"(2 - zeta)/R^2 at R = {R_small} bohr: {small_coefficient:.4f} bohr^-2")
print(f"(zeta - 1)/(large-R law) at R = {R_large:.0f} bohr: {large_ratio:.6f}")
print(f"zeta crosses 1 at R = {w_cross:.3f} bohr")
print(f"Large-R law crosses 1 at R = {2 + np.sqrt(7):.3f} bohr")
print(f"Smallest zeta = {dip.fun:.5f} at R = {dip.x / dip.fun:.2f} bohr")
print(f"zeta at R = 6 bohr by direct minimisation: {direct_zeta_6:.5f}")
print(f"Kinetic energy at R = 8 bohr, zeta = 1: {T8_fixed:.6f} hartree")
print(f"Kinetic energy at R = 8 bohr, best zeta: {T8_best:.6f} hartree")
print("Equilibrium with optimised exponent")
print(f"w = {w_eq:.5f}, S = {S_eq:.5f}, j = {j_eq:.5f}, k = {k_eq:.5f}")
print(f"t = {t_eq:.5f}, v = {v_eq:.5f}, u = {u_eq:.5f}")
print(f"zeta = {zeta_eq:.4f}")
print(f"Re = {R_eq:.4f} bohr")
print(f"E = {E_eq:.6f} hartree")
print(f"De = {D_eq:.6f} hartree = {D_eq * HARTREE_EV:.3f} eV")
print(f"Hartree energy = {HARTREE_EV:.5f} eV")
print(f"T = {T_eq:.5f} hartree, V = {V_eq:.5f} hartree, "
      f"-V/T = {-V_eq / T_eq:.5f}")
print("Exponent held at 1")
print(f"At the same R: T = {T_fix:.5f} hartree, V = {V_fix:.5f} hartree, "
      f"E = {T_fix + V_fix:.5f} hartree")
print(f"Own minimum: Re = {fixed.x:.4f} bohr, E = {fixed.fun:.6f} hartree")
print(f"Own minimum: De = {D_fixed:.6f} hartree = "
      f"{D_fixed * HARTREE_EV:.3f} eV")
print(f"Own minimum: -V/T = {-V_own / T_own:.4f}")
print("OK")
```

Output:

```
Optimised exponent and energies (hartree) against R (bohr)
    R      zeta    E(best zeta)   E(zeta=1)
   0.1   1.97994     8.021792     8.504531
   0.5   1.77889     0.268241     0.578651
   1.0   1.53794    -0.440998    -0.288366
   1.5   1.36143    -0.567121    -0.495014
   2.0   1.23870    -0.586506    -0.553771
   3.0   1.09488    -0.564448    -0.559083
   4.0   1.02831    -0.537334    -0.536866
   5.0   1.00203    -0.519205    -0.519203
   6.0   0.99509    -0.509080    -0.509068
   8.0   0.99695    -0.501734    -0.501729
  10.0   0.99915    -0.500298    -0.500298
Electronic energy at R = 0.001 bohr: -2.00000 hartree
(2 - zeta)/R^2 at R = 0.001 bohr: 2.6587 bohr^-2
(zeta - 1)/(large-R law) at R = 20 bohr: 0.999998
zeta crosses 1 at R = 5.163 bohr
Large-R law crosses 1 at R = 4.646 bohr
Smallest zeta = 0.99475 at R = 6.38 bohr
zeta at R = 6 bohr by direct minimisation: 0.99509
Kinetic energy at R = 8 bohr, zeta = 1: 0.492916 hartree
Kinetic energy at R = 8 bohr, best zeta: 0.489781 hartree
Equilibrium with optimised exponent
w = 2.48014, S = 0.46308, j = 0.39337, k = 0.29140
t = 0.38266, v = -1.35069, u = -0.94748
zeta = 1.2380
Re = 2.0033 bohr
E = -0.586507 hartree
De = 0.086507 hartree = 2.354 eV
Hartree energy = 27.21139 eV
T = 0.58651 hartree, V = -1.17301 hartree, -V/T = 2.00000
Exponent held at 1
At the same R: T = 0.38619 hartree, V = -0.94014 hartree, E = -0.55395 hartree
Own minimum: Re = 2.4928 bohr, E = -0.564831 hartree
Own minimum: De = 0.064831 hartree = 1.764 eV
Own minimum: -V/T = 2.4759
OK
```
